# The Berreman Resonance of a Thin Doped Oxide Film

A doped oxide film of thickness \(d\) fills \(0<z<d\), with air above it (\(z<0\)) and a lossless substrate of permittivity \(\varepsilon_3\) below it (\(z>d\)). A plane wave arrives from the air at angle \(\theta\) to the normal. It is p-polarized: its magnetic field points along \(y\) and its electric field lies in the \(xz\) plane. All fields vary as \(e^{i k_x x-i\omega t}\), with \(k_x=k_0q\), \(k_0=\omega/c\), \(q=\sin\theta\).

The film is uniform, nonmagnetic and local, with the Drude permittivity

\[
\varepsilon(\omega)=\varepsilon_\infty-\frac{\omega_p^2}{\omega^2+i\gamma\omega},\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0 m},\qquad \omega_s\equiv\frac{\omega_p}{\sqrt{\varepsilon_\infty}} .
\]

Here \(n\) is the electron density, \(m\) the optical mass and \(\gamma\) the damping rate. With this time convention, loss means \(\mathrm{Im}\,\varepsilon>0\). The questions are where, how strongly and why such a film absorbs.

## (a) What does the boundary do to the normal field?

**Question.** Reduce Maxwell's equations to two equations for \(E_x\) and \(h\equiv Z_0H_y\), where \(Z_0=1/(\varepsilon_0c)\). Find \(E_z\) just inside the film in terms of its value just outside.

**Solution.** The \(x\) and \(z\) components of \(\nabla\times\mathbf H=-i\omega\varepsilon_0\varepsilon\mathbf E\) are

\[
-\partial_zH_y=-i\omega\varepsilon_0\varepsilon E_x,\qquad ik_xH_y=-i\omega\varepsilon_0\varepsilon E_z .
\]

Multiplying both by \(Z_0\), and using \(\omega\varepsilon_0Z_0=k_0\), gives

\[
\partial_zh=ik_0\varepsilon E_x,\qquad \varepsilon E_z=-qh. \tag{1}
\]

The \(y\) component of \(\nabla\times\mathbf E=i\omega\mu_0\mathbf H\) is \(\partial_zE_x-ik_xE_z=ik_0h\). Inserting \(E_z=-qh/\varepsilon\),

\[
\partial_zE_x=ik_0\left(1-\frac{q^2}{\varepsilon}\right)h. \tag{2}
\]

The tangential field \(h\) is continuous at an interface. By (1), for \(q\neq0\), this is the same condition as continuity of \(D_z=\varepsilon_0\varepsilon E_z\). At the upper face, therefore,

\[
E_z^{\rm film}=\frac{E_z^{\rm air}}{\varepsilon}.
\]

The normal field is enlarged when \(|\varepsilon|<1\). A zero of \(\mathrm{Re}\,\varepsilon\) does not make it infinite, because \(\mathrm{Im}\,\varepsilon\) remains.

## (b) At which frequency does the normal field heat the film most?

**Question.** For a given \(h\), find the frequency dependence of the heat due to \(E_z\). Compare its maximum with the zero of \(\mathrm{Re}\,\varepsilon\).

**Solution.** The mean heat per volume due to \(E_z\) is

\[
\tfrac12\omega\varepsilon_0\,\mathrm{Im}\,\varepsilon\,|E_z|^2
=\tfrac12\omega\varepsilon_0q^2|h|^2\frac{\mathrm{Im}\,\varepsilon}{|\varepsilon|^2}
=\tfrac12\omega\varepsilon_0q^2|h|^2\,\mathrm{Im}\!\left(-\frac1\varepsilon\right).
\]

The last step uses \(-1/\varepsilon=-\varepsilon^*/|\varepsilon|^2\). For the Drude film,

\[
\frac1\varepsilon=\frac{1}{\varepsilon_\infty}\,\frac{\omega^2+i\gamma\omega}{\omega^2-\omega_s^2+i\gamma\omega}
=\frac1{\varepsilon_\infty}\left[1+\frac{\omega_s^2}{\omega^2-\omega_s^2+i\gamma\omega}\right], \tag{3}
\]

\[
\mathrm{Im}\!\left(-\frac1\varepsilon\right)=\frac{1}{\varepsilon_\infty}\,\frac{\omega_s^2\gamma\omega}{(\omega^2-\omega_s^2)^2+\gamma^2\omega^2}.
\]

To find the maximum of this loss function, set \(x=\omega^2\), \(s=\omega_s^2\) and differentiate \(\sqrt x/[(x-s)^2+\gamma^2x]\). The derivative vanishes when

\[
(x-s)^2+\gamma^2x=2x\,[2(x-s)+\gamma^2]
\;\Longrightarrow\;3x^2-(2s-\gamma^2)x-s^2=0 .
\]

The positive root is

\[
\omega^2=\tfrac16\left[2\omega_s^2-\gamma^2+\sqrt{(2\omega_s^2-\gamma^2)^2+12\omega_s^4}\right],
\]

which for weak damping gives \(\omega\simeq\omega_s-\gamma^2/(8\omega_s)\). In contrast, \(\mathrm{Re}\,\varepsilon=\varepsilon_\infty-\omega_p^2/(\omega^2+\gamma^2)\) vanishes at \(\omega^2=\omega_s^2-\gamma^2\), or \(\omega\simeq\omega_s-\gamma^2/(2\omega_s)\). The two frequencies are close but distinct.

The heat also contains the factor \(\omega\). For a given \(h\) it therefore varies as \(\omega^2/[(\omega^2-\omega_s^2)^2+\gamma^2\omega^2]\). Dividing numerator and denominator by \(\omega^2\) shows that this is largest exactly at \(\omega_s\), slightly above both frequencies.

The film itself changes \(h\), however, so the absorptance requires the scattering problem.

## (c) How much of the incident power is absorbed?

**Question.** For \(k_0d\ll1\), find the transmitted and reflected amplitudes of \(h\) and the absorptance \(A\) near \(\omega_s\), allowing for a small \(|\varepsilon|\).

**Solution.** Differentiating (1) and using (2) gives \(\partial_z^2h=-k_0^2(\varepsilon-q^2)h\). The phase across the film, \(k_0d\sqrt{\varepsilon-q^2}\), stays small as \(\varepsilon\to0\). The fields can then be integrated across the film to first order:

\[
h(d)-h(0)\simeq ik_0d\,\varepsilon E_x,\qquad
E_x(d)-E_x(0)\simeq ik_0d\,h-Zh,\qquad Z\equiv\frac{ik_0d\,q^2}{\varepsilon}.
\]

The jump in \(h\) and the term \(ik_0d\,h\) are small and are dropped. The term \(Zh\) is kept, because \(d/|\varepsilon|\) need not be small.

Outside the film, (1) fixes the ratio \(E_x/h\) of a wave travelling towards \(+z\):

\[
p_1=\cos\theta\ \text{(air)},\qquad p_3=\frac{\sqrt{\varepsilon_3-q^2}}{\varepsilon_3}\ \text{(substrate)}.
\]

The ratio changes sign for the reflected wave. With unit incident \(h\), matching gives

\[
1+r=t,\qquad p_3t-p_1(1-r)=-Zt .
\]

Substituting \(r=t-1\) into the second equation gives \((p_1+p_3+Z)t=2p_1\). With \(S=p_1+p_3\),

\[
t=\frac{2p_1}{S+Z},\qquad r=t-1 .
\]

The flux along \(z\) is \(\tfrac12\mathrm{Re}(E_xH_y^*)\), so \(A=1-|r|^2-(p_3/p_1)|t|^2\) for real \(p_3\). From \(|r|^2=|t|^2-2\,\mathrm{Re}\,t+1\) and \(\mathrm{Re}\,t=|t|^2(S+\mathrm{Re}\,Z)/(2p_1)\),

\[
A=|t|^2\left[\frac{S+\mathrm{Re}\,Z}{p_1}-\frac{S}{p_1}\right]
=\frac{4p_1\,\mathrm{Re}\,Z}{|S+Z|^2},\qquad
\mathrm{Re}\,Z=k_0d\,q^2\,\mathrm{Im}\!\left(-\frac1\varepsilon\right). \tag{4}
\]

This equals the heat due to \(E_z\) found in (b), integrated over the film and divided by the incident flux. When \(|Z|\ll S\), the absorptance is proportional to \(\omega d\) times the loss function. For larger \(|Z|\), the denominator describes how the film weakens the field that drives it.

## (d) What are the position, width and height of the line?

**Question.** Insert the Drude permittivity into (4) for \(\gamma\ll\omega_s\).

**Solution.** The constant 1 in the bracket of (3) contributes \(ik_0dq^2/\varepsilon_\infty\) to \(Z\). This is small compared with \(S\) and is dropped with the other terms of order \(k_0d\). Writing \(D=\omega^2-\omega_s^2+i\gamma\omega\),

\[
Z\simeq \frac{iS\gamma_r\omega}{D},\qquad \gamma_r\equiv\frac{d\,q^2\omega_s^2}{c\,\varepsilon_\infty S}.
\]

Then \(S+Z=S(D+i\omega\gamma_r)/D\). Since \(\mathrm{Re}(i/D)=\gamma\omega/|D|^2\), also \(\mathrm{Re}\,Z=S\gamma\gamma_r\omega^2/|D|^2\). The factors \(|D|^2\) cancel in (4):

\[
A=\frac{4p_1}{S}\,\frac{\gamma\gamma_r\,\omega^2}{(\omega^2-\omega_s^2)^2+\omega^2(\gamma+\gamma_r)^2}. \tag{5}
\]

Dividing numerator and denominator by \(\omega^2\) shows that the maximum of (5) is at \(\omega_s\), where

\[
A_{\max}=\frac{4p_1}{S}\frac{\gamma\gamma_r}{(\gamma+\gamma_r)^2}.
\]

Half the maximum occurs where \(|\omega^2-\omega_s^2|=\omega(\gamma+\gamma_r)\). The two positive solutions are \(\sqrt{\omega_s^2+(\gamma+\gamma_r)^2/4}\pm(\gamma+\gamma_r)/2\), so the full width is \(\gamma+\gamma_r\).

The rate \(\gamma_r\) is radiative damping. Without an incident wave, a nonzero \(t\) requires \(S+Z=0\), or \(\omega^2-\omega_s^2+i\omega(\gamma+\gamma_r)=0\). Even with \(\gamma=0\) this oscillation decays, through the outgoing waves.

Equation (5) also shows what continuity of \(D_z\) cannot do alone. At normal incidence \(q=0\), so \(\gamma_r=0\) and this absorption vanishes. At fixed \(d>0\) and oblique incidence, \(A_{\max}\) also vanishes as \(\gamma\to0\): without loss, the enlarged field produces no heat.

## (e) Is the normal field really the cause?

**Question.** Find the heat due to \(E_x\). Then decide which field component produces the peak.

**Solution.** To the order used in (c), \(E_x\) varies linearly from \((p_3+Z)t\) at the top to \(p_3t\) at the bottom. With \(u=1-z/d\), the mean of \(|p_3+uZ|^2\) over \(0<u<1\) is \(p_3^2+p_3\mathrm{Re}\,Z+|Z|^2/3\). Dividing the heat by the incident flux gives

\[
A_x=\frac{k_0d\,\mathrm{Im}\,\varepsilon}{p_1}\,|t|^2\left(p_3^2+p_3\,\mathrm{Re}\,Z+\tfrac13|Z|^2\right).
\]

Its ratio to the normal-field part is \(|\varepsilon|^2(p_3^2+p_3\,\mathrm{Re}\,Z+\tfrac13|Z|^2)/q^2\). At \(\omega_s\), \(|\varepsilon|\simeq\varepsilon_\infty\gamma/\omega_s\), so the first term, \(|\varepsilon|^2p_3^2/q^2\), is small only when \(\sin\theta\gg p_3\varepsilon_\infty\gamma/\omega_s\), that is, for weak damping and an angle not too close to the normal. The other two are small because \(|\varepsilon Z|=k_0d\,q^2\ll1\).

The cause can be isolated with a fictitious film whose permittivity differs along \(x\) and \(z\). One component keeps the Drude form while the other is held at \(\varepsilon_\infty\). For the 20 nm film of part (g), a full-wave solution without the thin-film approximation gives:

- Drude response along the normal alone: a peak with \(A=0.254\).
- Drude response in the plane alone: no peak between 0.7 and 1.3 eV. The absorptance falls steadily and is 0.021 near \(\hbar\omega_s\).

An s-polarized wave has no normal electric field. For the real, isotropic film its absorptance also falls steadily over this range. The normal response thus causes the resonance, while the in-plane response adds a smooth background. That background is weak at 60°, where it is 8% of the normal-field part at \(\omega_s\). It equals the normal-field part near 15° and is about twice as large at 10°; at 5° the total absorptance has no maximum in this range.

## (f) Which thickness absorbs most, and can absorption be complete?

**Question.** Maximize the height of (5) over \(d\) at fixed angle, substrate and damping. Then replace the substrate by a perfect mirror.

**Solution.** The inverse of the damping factor is

\[
\frac{(\gamma+\gamma_r)^2}{\gamma\gamma_r}
=4+\left(\sqrt{\frac{\gamma}{\gamma_r}}-\sqrt{\frac{\gamma_r}{\gamma}}\right)^2 .
\]

It is smallest at \(\gamma_r=\gamma\), which gives

\[
d_c=\frac{\gamma c\,\varepsilon_\infty S}{q^2\omega_s^2},\qquad A_{\max}=\frac{p_1}{S}.
\]

A thinner film couples too weakly to the light; a thicker one radiates faster than it dissipates. The result requires \(k_0d_c=\gamma\varepsilon_\infty S/(q^2\omega_s)\ll1\) at resonance.

At a perfect mirror \(E_x(d)=0\), so \(p_3=0\) and \(S=p_1\). No power is transmitted, and matched damping gives \(A=1\) in the thin-film limit.

The parameters of part (g) show where this limit fails. On glass, \(d_c=106\) nm, for which \(k_0d_c\simeq0.53\). Formula (5) gives 0.47 at \(\omega_s\), whereas the full-wave total is 0.55. The in-plane heat, which (5) omits and which is no longer small in so thick a film, more than accounts for the excess; the normal-field part is slightly below the formula. For these parameters \(d_c\) is not the thickness of greatest total absorption: the full-wave total at \(\omega_s\) still rises from 0.55 at 106 nm to 0.57 at 200 nm, while the normal-field part is largest near 95 nm. On a mirror the matched thickness is 50.5 nm and the full-wave absorptance is 0.961. With thickness and damping both reduced to 5% of these values, it is 0.9999.

## (g) What does this give for tin-doped indium oxide?

**Question.** Evaluate the line for 20 nm of tin-doped In₂O₃ on glass at 60°. Estimate what the model neglects.

**Solution.** Rough typical parameters are \(n=10^{21}\) cm⁻³, \(m=0.35\) electron masses, \(\varepsilon_\infty=4\), mobility \(\mu=35\) cm²/Vs and glass index 1.45. They give \(\hbar\omega_p=1.985\) eV, hence

\[
\hbar\omega_s=\frac{1.985}{\sqrt4}=0.992\ \text{eV},
\]

a wavelength of 1249 nm. The damping \(\gamma=e/(m\mu)\) corresponds to \(\hbar\gamma=0.0945\) eV. The loss function peaks at 0.991 eV and \(\mathrm{Re}\,\varepsilon\) vanishes at 0.988 eV.

With \(k_0d=0.1006\), \(p_1=0.500\), \(p_3=0.553\) and \(S=1.053\),

\[
\hbar\gamma_r=\frac{k_0d\,q^2\hbar\omega_s}{\varepsilon_\infty S}
=\frac{0.1006\times0.75\times0.992}{4\times1.053}=0.0178\ \text{eV},
\]

\[
A_{\max}=\frac{4\times0.500}{1.053}\,\frac{0.0945\times0.0178}{(0.1123)^2}=0.253 .
\]

The full-wave solution gives 0.252 for the normal-field part and the same width, 0.112 eV. The in-plane part adds 0.020, so the total is 0.272, with reflectance 0.040 and transmittance 0.688. The total exceeds the line formula by 7.6% of the formula's value. Reducing \(d\) and \(\gamma\) together to one tenth lowers this difference to 0.08%. At the same energy the s-wave absorptance is 0.026.

The field enhancement is moderate. At \(\omega_s\), \(|\varepsilon|=0.379\) and \(|t|=2p_1/[S(1+\gamma_r/\gamma)]=0.80\). Relative to the whole incident electric field,

\[
\frac{|E_z^{\rm film}|}{|E^{\rm inc}|}=\frac{q|t|}{|\varepsilon|}=\frac{0.866\times0.80}{0.379}\simeq1.8 .
\]

At fixed thickness, the normal-field absorptance at \(\omega_s\) is 0.011 at 10°, 0.091 at 30°, 0.252 at 60° and 0.245 at 75°. The initial rise follows \(q^2\) in \(\gamma_r\). Towards grazing incidence the factor \(p_1=\cos\theta\) drives (5) to zero.

The chosen density is high for this material; at fixed mass and \(\varepsilon_\infty\), a lower one moves the resonance to longer wavelength as \(\omega_s\propto\sqrt n\). Among the effects estimated here, the damping and the uniformity of the density matter most for the height:

- The bulk mean free path is 7 nm, not negligible beside 20 nm. Adding a surface-scattering rate of order \(v_F/d\), or 0.034 eV, lowers the height from 0.253 to 0.20. Here \(v_F\) is the Fermi velocity.
- Damping at optical frequency may differ from the value inferred from the mobility. Halving it raises the height to 0.38, because \(\gamma\) moves closer to \(\gamma_r\).
- A linear density variation of ±10% through the film lowers the normal-field peak to 0.21.
- A surface band bending of 0.5 V, with a static permittivity of 9, would deplete 0.7 nm at each face if it emptied the layer completely. Because 0.5 eV is less than the Fermi energy, some electrons remain even at the surface. That energy is 1.04 eV for a parabolic band with the optical mass; the real band is nonparabolic, and a band-edge mass of 0.18 to 0.25 would raise it to 1.2–1.4 eV. The missing electrons therefore correspond to less than 0.7 nm of film per face.

The energy shifts are smaller than the width. Electron pressure raises the resonance by a few meV: the lowest standing plasma wave across the film alone gives 0.003 eV, and a hydrodynamic film with hard walls, which includes the higher ones, gives 0.005 eV and lowers the normal-field height from 0.25 to 0.23. Dispersion of \(\varepsilon_\infty\), modelled by an interband oscillator at 6 eV, lowers it by about 0.010 eV if 4 is the zero-frequency value of the background (0.018 eV for an oscillator at 4.5 eV, 0.008 eV at 7 eV); if 4 is its value at the resonance, there is no appreciable shift. At 300 K the thermal energy is 0.026 eV against a Fermi energy of 1.04 eV, so the electrons are strongly degenerate. The back face of the glass, omitted here, reflects 0.25% of the power reaching it. Further values are in the numerical output.

## Calculated quantities

```
Electron density: 1.0e+21 cm^-3
Optical mass: 0.35 electron masses
Background permittivity: 4.0
Mobility: 35 cm2/Vs
Glass index: 1.45
Thickness: 20 nm; angle: 60 deg
Unscreened plasma energy: 1.9848 eV
Screened plasma energy Es: 0.9924 eV
Wavelength at Es: 1249 nm
Zero of Re eps: 0.9879 eV
Maximum of Im(-1/eps): 0.9913 eV
eps at Es: 0.0359 + 0.3775 i
k0 d at Es: 0.1006
p1, p3, S: 0.5000, 0.5531, 1.0531
Drude damping: 0.0945 eV
Radiative damping: 0.0178 eV
Line width, formula / full wave: 0.1123 / 0.1123 eV
Normal-field absorptance, formula: 0.2530
Normal-field absorptance, full wave: 0.2520
In-plane absorptance, formula / full: 0.0208 / 0.0204
Total A, R, T at Es: 0.2723, 0.0402, 0.6875
Full-wave peak: 0.9928 eV, A = 0.2724
|Ez film|/|E incident|, formula / full: 1.825 / 1.822
Relative error of line vs total A: 0.0763
Same, d and damping both x 0.1: 0.000786
E = 0.800 eV: A_p = 0.0469, A_s = 0.0385
E = 0.900 eV: A_p = 0.0872, A_s = 0.0313
E = 0.992 eV: A_p = 0.2723, A_s = 0.0262
E = 1.100 eV: A_p = 0.0756, A_s = 0.0217
E = 1.200 eV: A_p = 0.0346, A_s = 0.0184
Angle 10 deg: Az formula 0.0111, full 0.0111
Angle 30 deg: Az formula 0.0917, full 0.0910
Angle 60 deg: Az formula 0.2530, full 0.2520
Angle 75 deg: Az formula 0.2454, full 0.2452
Drude only in plane, A at 0.990 eV: 0.0207
Drude only along normal, peak A: 0.2543
Optimum thickness on glass, formula: 106.3 nm
Its A, formula / full wave at Es: 0.4748 / 0.5530
Optimum thickness on mirror, formula: 50.5 nm
Its full-wave A at Es: 0.9613
Mirror, d and damping both x 0.05: A = 0.99989
Fermi energy: 1.042 eV; kT at 300 K: 0.0259 eV
(kT/EF)^2: 6.2e-04
Mean free path: 7.13 nm
Surface-scattering scale hbar vF/d: 0.0337 eV
A with that added to damping: 0.2031
Electron-pressure shift: 0.0034 eV
Depletion assumptions: eps 9, 0.5 V
Depletion width per surface: 0.71 nm
Peak Az, density graded by +-10 percent: 0.2101
A if optical damping is halved: 0.3772
Background-dispersion shift: -0.0101 eV (oscillator 6 eV)
Glass back-face reflectance: 0.0025
```
